# A Spurious Jump in the Self-Consistent Harmonic Double Well: a numerical check

```python
"""Classical particle in V(x) = -a x^2/2 + b x^4/4, thermal energy T.
Result under test: in the self-consistent harmonic approximation (SCHA),
with one Gaussian of centre X and variance s, displaced solutions exist only
up to T_s = a^2/(6b), where X^2 = a/(2b) is still finite; the exact free
energy is smooth there.  K: effective spring constant T/s.  G: curvature in X
of the variational free energy after minimising over s.
Units in the program: eV, angstrom; temperatures in K are conversions."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

a, b = 0.2, 1.25                      # eV/A^2, eV/A^4
mass_u = 137.3                        # barium, atomic mass units
T_use_K = 350.0
kB = const.k / const.e                # eV/K
mass = mass_u * const.atomic_mass
hbar2_over_m = const.hbar**2 / (mass * const.e) * 1e20   # eV A^2
x0 = np.sqrt(a / b)
barrier = a**2 / (4 * b)
T_s = a**2 / (6 * b)
T_use = kB * T_use_K


def V(x):
    return -a * x**2 / 2 + b * x**4 / 4


# ---- variational free energy from its definition (Gaussian quadrature) ----
z, w = np.polynomial.hermite_e.hermegauss(8)
w = w / w.sum()


def mean_V(X, s):
    X, s = np.atleast_1d(X), np.atleast_1d(s)
    return V(X[:, None] + np.sqrt(s)[:, None] * z) @ w


def F_var(X, s, T):
    return mean_V(X, s) - T / 2 * np.log(2 * np.pi * np.e * np.atleast_1d(s))


def reduced(X, T):
    """Minimise over s by ternary search; F is convex in s."""
    X = np.atleast_1d(np.asarray(X, float))
    lo, hi = np.full(X.shape, np.log(1e-6)), np.full(X.shape, np.log(3.0))
    for _ in range(75):
        p, q = lo + (hi - lo) / 3, hi - (hi - lo) / 3
        left = F_var(X, np.exp(p), T) < F_var(X, np.exp(q), T)
        hi, lo = np.where(left, q, hi), np.where(left, lo, p)
    s = np.exp((lo + hi) / 2)
    return F_var(X, s, T), s


def displaced(T, sign=1):
    R = sign * np.sqrt(1 - T / T_s)
    return (np.sqrt(a / (2 * b) * (1 + R)), a / (6 * b) * (1 - R),
            a * (1 + R), 4 * a * R * (1 + R) / (3 + R))


def s_centred(T):
    return (a + np.sqrt(a**2 + 12 * b * T)) / (6 * b)


def numeric_minimum(T):
    r = minimize_scalar(lambda X: reduced(X, T)[0][0],
                        bounds=(0.71 * x0, 1.0 * x0), method="bounded",
                        options={"xatol": 1e-7})
    return r.x, r.fun


# Displaced branch and curvature against direct minimisation
for frac in (0.3, 0.6, 0.9):
    T = frac * T_s
    X, s, K, G = displaced(T)
    X_num, _ = numeric_minimum(T)
    s_num = reduced(X_num, T)[1][0]
    assert abs(X_num / X - 1) < 1e-4
    assert abs(s_num / s - 1) < 1e-3 and abs(T / s_num / K - 1) < 1e-3
    h = 0.003 * x0
    f = reduced([X - h, X, X + h], T)[0]
    assert abs((f[0] - 2 * f[1] + f[2]) / h**2 / G - 1) < 3e-3

# Limit of existence located without the formula: bisection on T
X_grid = np.linspace(0.3, 1.1, 801) * x0


def has_displaced_minimum(T):
    f = reduced(X_grid, T)[0]
    return bool(np.any((f[1:-1] < f[:-2]) & (f[1:-1] < f[2:])))


T_lo, T_hi = 0.3 * barrier, barrier
assert has_displaced_minimum(T_lo) and not has_displaced_minimum(T_hi)
for _ in range(16):
    T_mid = (T_lo + T_hi) / 2
    if has_displaced_minimum(T_mid):
        T_lo = T_mid
    else:
        T_hi = T_mid
T_s_numeric = (T_lo + T_hi) / 2
assert abs(T_s_numeric / T_s - 1) < 1e-3


# Stability: centred solution always a minimum, lower displaced one a saddle
def hessian(X, s, T):
    hx, hs = 1e-3 * np.sqrt(s), 1e-3 * s

    def f(i, j):
        return F_var(X + i * hx, s + j * hs, T)[0]
    xx = (f(1, 0) - 2 * f(0, 0) + f(-1, 0)) / hx**2
    ss = (f(0, 1) - 2 * f(0, 0) + f(0, -1)) / hs**2
    xs = (f(1, 1) - f(1, -1) - f(-1, 1) + f(-1, -1)) / (4 * hx * hs)
    return xx, ss, xs


for frac in (0.01, 0.5, 1.0, 3.0):
    T = frac * T_s
    sc = s_centred(T)
    assert abs(reduced(0.0, T)[1][0] / sc - 1) < 1e-4
    xx, ss, xs = hessian(0.0, sc, T)
    assert xx > 0 and ss > 0 and xx * ss - xs**2 > 0
    assert abs(xx / (T / sc) - 1) < 1e-3
X_sad, s_sad = displaced(0.5 * T_s, -1)[:2]
slope_X = F_var(X_sad + 1e-5, s_sad, T_s / 2) - F_var(X_sad - 1e-5, s_sad, T_s / 2)
slope_s = F_var(X_sad, s_sad + 1e-5, T_s / 2) - F_var(X_sad, s_sad - 1e-5, T_s / 2)
assert abs(slope_X[0] / 2e-5) < 1e-6 and abs(slope_s[0] / 2e-5) < 1e-6
xx, ss, xs = hessian(X_sad, s_sad, 0.5 * T_s)
assert xx * ss - xs**2 < 0


# Crossing of the two variational free energies
def gap_formula(T):
    sd, sc = displaced(T)[1], s_centred(T)
    Ed = -a**2 / (4 * b) + a * sd - 1.5 * b * sd**2
    Ec = -a * sc / 2 + 0.75 * b * sc**2
    return Ed - Ec - T / 2 * np.log(sd / sc)


T_cross = brentq(gap_formula, 0.3 * T_s, 0.99 * T_s, xtol=1e-14)
T_cross_num = brentq(lambda T: numeric_minimum(T)[1] - reduced(0.0, T)[0][0],
                     0.3 * T_s, 0.95 * T_s, xtol=1e-9)
assert abs(T_cross_num / T_cross - 1) < 1e-4
Xd, sd = displaced(T_cross)[:2]
sc = s_centred(T_cross)
energy_step = T_cross / 2 * np.log(sc / sd)
assert abs((mean_V(0.0, sc) - mean_V(Xd, sd))[0] / energy_step - 1) < 1e-6

# ---- exact classical statistics ----
x = np.linspace(-3, 3, 12001)
dx = x[1] - x[0]


def exact(T, force=0.0):
    """Configuration integral, <x>, <x^2>, configurational heat capacity/kB."""
    p = np.exp(-(V(x) - force * x) / T)
    Z = p.sum() * dx
    p = p / p.sum()
    E = p @ V(x)
    return Z, p @ x, p @ x**2, (p @ (V(x) - E)**2) / T**2


n = np.arange(250)
for frac in (0.2, 0.7, 1.0, 2.0):
    T = frac * T_s
    terms = np.exp(gammaln(n / 2 + 0.25) - gammaln(n + 1)
                   + n * np.log(a / np.sqrt(b * T)))
    Z_series = 0.5 * (4 * T / b)**0.25 * terms.sum()
    assert abs(Z_series / exact(T)[0] - 1) < 1e-9
    F_exact = -T * np.log(exact(T)[0])
    assert reduced(0.0, T)[0][0] > F_exact
    if frac < 1:
        assert numeric_minimum(T)[1] > F_exact
    force = 1e-5
    assert abs(exact(T, force)[1] / force / (exact(T)[2] / T) - 1) < 1e-4
below, above = exact(0.99 * T_s), exact(1.01 * T_s)
msd_end = a / (2 * b) + a / (6 * b)
msd_after = s_centred(T_s)
assert abs(above[2] / below[2] - 1) < 0.01 and abs(above[3] - below[3]) < 0.02
assert msd_after / msd_end < 0.8

# ---- neglected effect 1: quantum motion ----


def quantum_T(s, h2m):
    K = 2 * a - 6 * b * s
    hw = np.sqrt(K * h2m)
    return hw / (2 * np.arctanh(h2m / (2 * hw * s)))


def quantum_limit(h2m):
    r = minimize_scalar(lambda s: -quantum_T(s, h2m), method="bounded",
                        bounds=(0.3 * a / (6 * b), 1.9 * a / (6 * b)),
                        options={"xatol": 1e-10})
    return -r.fun, r.x


T_s_quantum, s_q = quantum_limit(hbar2_over_m)
assert abs(quantum_limit(hbar2_over_m * 1e-4)[0] / T_s - 1) < 1e-4


def F_quantum(X, hw, T):
    s = hbar2_over_m / (2 * hw) / np.tanh(hw / (2 * T))
    return (T * np.log(2 * np.sinh(hw / (2 * T))) + mean_V(X, s)[0]
            - hw**2 / hbar2_over_m * s / 2)


X_q = np.sqrt(a / b - 3 * s_q)
hw_q = np.sqrt((2 * a - 6 * b * s_q) * hbar2_over_m)
d = 1e-4
for up, dn in (((X_q * (1 + d), hw_q), (X_q * (1 - d), hw_q)),
               ((X_q, hw_q * (1 + d)), (X_q, hw_q * (1 - d)))):
    g = (F_quantum(*up, T_s_quantum) - F_quantum(*dn, T_s_quantum)) / (2 * d)
    assert abs(g) < 1e-6 * barrier


def levels(step):
    y = np.arange(-round(1.4 / step), round(1.4 / step) + 1) * step
    k = np.subtract.outer(np.arange(y.size), np.arange(y.size))
    safe = np.where(k == 0, 1, k)
    kin = np.where(k == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(k) / safe**2)
    H = hbar2_over_m / (2 * step**2) * kin + np.diag(V(y))
    E, C = np.linalg.eigh(H)
    return E, (C**2).T @ y**2


E, x2 = levels(0.01)
E_fine = levels(0.008)[0]
splitting = E[1] - E[0]
assert abs((E_fine[1] - E_fine[0]) / splitting - 1) < 1e-3


def quantum_msd(T):
    p = np.exp(-(E - E[0]) / T)
    return p @ x2 / p.sum()


assert abs(quantum_msd(T_use) / exact(T_use)[2] - 1) < 0.01

# ---- neglected effect 2: free motion in a plane, V(r) with the same a, b ----


def planar(l):
    """Scaled longitudinal variance l -> transverse variance, T b/a^2."""
    t = np.sqrt(l - 3 * l**2)
    return t, 2 * t * (t - l)


r = minimize_scalar(lambda l: -planar(l)[1], bounds=(0.001, 0.249),
                    method="bounded", options={"xatol": 1e-10})
T_s_plane = -r.fun * a**2 / b
sL, sT = r.x * a / b, planar(r.x)[0] * a / b
X_plane = np.sqrt(a / b - 3 * sL - sT)


def F_plane(v):
    X, u, t = v
    r2 = (X + np.sqrt(u) * z[:, None])**2 + t * z[None, :]**2
    return w @ (-a * r2 / 2 + b * r2**2 / 4) @ w - T_s_plane / 2 * np.log(u * t)


point = np.array([X_plane, sL, sT])
for i in range(3):
    e = np.zeros(3)
    e[i] = d * point[i]
    assert abs(F_plane(point + e) - F_plane(point - e)) / (2 * d) < 1e-6 * barrier

# ---- neglected effect 3: hopping over the barrier (one-way flux) ----


def hop_rate(T):
    speed = np.sqrt(T * const.e / (2 * np.pi * mass)) * 1e10     # A/s
    return speed / (exact(T)[0] / 2)


omega_well = np.sqrt(2 * a * const.e * 1e20 / mass)
T_cold = barrier / 40
assert abs(hop_rate(T_cold) / (omega_well / (2 * np.pi)
           * np.exp(-barrier / T_cold)) - 1) < 0.01

# ---- neglected effect 4: coupling between guests (rough screened dipoles) ----
charge, eps_r, distance = 2.0, 15.0, 5.8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10          # eV A
J_dipole = 2 * charge**2 * coulomb / (eps_r * distance**3)
J_need_s = T_s / exact(T_s)[2]
J_need_use = T_use / exact(T_use)[2]


def show(label, value, unit="", fmt=".5f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("a", a, "eV/A^2", ".3f")
show("b", b, "eV/A^4", ".3f")
show("guest mass", mass_u, "u", ".1f")
show("well position sqrt(a/b)", x0, "A", ".4f")
show("barrier a^2/(4b)", barrier, "eV")
show("T_s = a^2/(6b)", T_s, "eV", ".6f")
show("T_s as temperature", T_s / kB, "K", ".1f")
show("T_s found by bisection", T_s_numeric, "eV", ".6f")
for frac in (0.5, 0.9, 1.0):
    X, s, K, G = displaced(frac * T_s)
    print(f"T/T_s={frac:.1f}: X={X:.4f} A, s={s:.5f} A^2, "
          f"K={K:.4f} eV/A^2, G={G:.4f} eV/A^2")
show("crossing T*", T_cross, "eV", ".6f")
show("crossing T* as temperature", T_cross / kB, "K", ".1f")
show("T*/T_s", T_cross / T_s, "", ".4f")
show("T* b/a^2", T_cross * b / a**2, "", ".5f")
show("X on displaced branch at T*", Xd, "A", ".4f")
show("SCHA energy step at T*", energy_step, "eV", ".6f")
show("SCHA <x^2> at T_s, displaced", msd_end, "A^2")
show("SCHA <x^2> at T_s, centred", msd_after, "A^2")
show("exact <x^2> at 0.99 T_s", below[2], "A^2")
show("exact <x^2> at 1.01 T_s", above[2], "A^2")
show("exact config. heat capacity at 0.99 T_s", below[3], "k_B", ".4f")
show("exact config. heat capacity at 1.01 T_s", above[3], "k_B", ".4f")
show("temperature of use", T_use_K, "K", ".0f")
show("thermal energy of use", T_use, "eV")
show("SCHA <x^2> at use", s_centred(T_use), "A^2")
show("exact <x^2> at use", exact(T_use)[2], "A^2")
show("SCHA error in <x^2> at use",
     100 * (s_centred(T_use) / exact(T_use)[2] - 1), "%", ".1f")
show("well quantum hbar*omega", const.hbar * omega_well / const.e, "eV")
show("quantum SCHA limit", T_s_quantum, "eV", ".6f")
show("quantum SCHA limit / T_s", T_s_quantum / T_s, "", ".4f")
show("quantum <x^2> at T_s", quantum_msd(T_s), "A^2")
show("classical exact <x^2> at T_s", exact(T_s)[2], "A^2")
show("tunnel splitting", splitting, "eV", ".2e")
show("planar SCHA limit", T_s_plane, "eV", ".6f")
show("planar SCHA limit / T_s", T_s_plane / T_s, "", ".4f")
show("dwell time in one well at T_s", 1e12 / hop_rate(T_s), "ps", ".2f")
show("rough guest charge", charge, "e", ".0f")
show("rough dielectric constant", eps_r, "", ".0f")
show("rough guest distance", distance, "A", ".1f")
show("rough dipole coupling", J_dipole, "eV/A^2", ".4f")
show("mean-field coupling needed at T_s", J_need_s, "eV/A^2", ".4f")
show("mean-field coupling needed at use", J_need_use, "eV/A^2", ".4f")
print("PASS")
```

Printed output:

```
a: 0.200 eV/A^2
b: 1.250 eV/A^4
guest mass: 137.3 u
well position sqrt(a/b): 0.4000 A
barrier a^2/(4b): 0.00800 eV
T_s = a^2/(6b): 0.005333 eV
T_s as temperature: 61.9 K
T_s found by bisection: 0.005333 eV
T/T_s=0.5: X=0.3696 A, s=0.00781 A^2, K=0.3414 eV/A^2, G=0.2605 eV/A^2
T/T_s=0.9: X=0.3245 A, s=0.01823 A^2, K=0.2632 eV/A^2, G=0.1004 eV/A^2
T/T_s=1.0: X=0.2828 A, s=0.02667 A^2, K=0.2000 eV/A^2, G=0.0000 eV/A^2
crossing T*: 0.003930 eV
crossing T* as temperature: 45.6 K
T*/T_s: 0.7369
T* b/a^2: 0.12282
X on displaced branch at T*: 0.3479 A
SCHA energy step at T*: 0.003271 eV
SCHA <x^2> at T_s, displaced: 0.10667 A^2
SCHA <x^2> at T_s, centred: 0.07285 A^2
exact <x^2> at 0.99 T_s: 0.13372 A^2
exact <x^2> at 1.01 T_s: 0.13360 A^2
exact config. heat capacity at 0.99 T_s: 0.3107 k_B
exact config. heat capacity at 1.01 T_s: 0.3051 k_B
temperature of use: 350 K
thermal energy of use: 0.03016 eV
SCHA <x^2> at use: 0.12023 A^2
exact <x^2> at use: 0.16408 A^2
SCHA error in <x^2> at use: -26.7 %
well quantum hbar*omega: 0.00349 eV
quantum SCHA limit: 0.005237 eV
quantum SCHA limit / T_s: 0.9820
quantum <x^2> at T_s: 0.13284 A^2
classical exact <x^2> at T_s: 0.13366 A^2
tunnel splitting: 1.51e-07 eV
planar SCHA limit: 0.002806 eV
planar SCHA limit / T_s: 0.5260
dwell time in one well at T_s: 6.02 ps
rough guest charge: 2 e
rough dielectric constant: 15
rough guest distance: 5.8 A
rough dipole coupling: 0.0394 eV/A^2
mean-field coupling needed at T_s: 0.0399 eV/A^2
mean-field coupling needed at use: 0.1838 eV/A^2
PASS
```
